# Lever arm of a silicon quantum dot from a Coulomb peak

## Question

A quantum dot lies under a metal gate at a Si/SiO₂ interface and is weakly coupled by tunnelling to a left and a right electron reservoir. At small source-drain bias, one conductance peak has a full width at half maximum \(W=3.0\) mV in gate voltage. The electrons in the reservoirs are at \(T=1\) K, where \(kT=0.08617\) meV.

Unless a part says otherwise, the peak is carried by one non-degenerate level, and the lifetime width of the level and the bias energy are much smaller than \(kT\). The charging energy and the distance to other levels are much larger than \(kT\).

(a) The dot has total capacitance \(C\) and capacitance \(C_g\) to the gate. Find how the energy needed to add an electron depends on the gate voltage \(V_g\), and define the lever arm \(\alpha\).

(b) The level exchanges electrons with the reservoirs at tunnel rates \(\Gamma_L\) and \(\Gamma_R\). Find the linear conductance as a function of the level energy.

(c) Find the width of the peak in energy, and from it the lever arm in eV/V.

(d) Suppose instead that the added electron may enter any one of several states, all with the same \(\Gamma_L\) and \(\Gamma_R\). Find the line shape. What lever arm does the same \(W\) imply for a spin doublet?

(e) Repeat the analysis for a dot whose levels are so dense that their spacing is far below \(kT\). How could the two regimes be told apart by varying the temperature?

(f) Take as rough values for a silicon dot a charging energy of 5 meV, a valley splitting of 0.3 meV, a lifetime width of 5 µeV and a bias energy of 50 µeV. Which assumption of part (c) is the weakest, and how should the lever arm be quoted?

## Model answers

### (a) From gate voltage to energy

Let the dot hold \(n\) electrons, each of charge \(-e\), with the reservoirs at zero potential. The charge on the dot is the sum of the charges on its capacitances, so its potential \(\phi\) obeys

\[
-ne=C\phi-C_gV_g,\qquad \phi=\frac{-ne+C_gV_g}{C}.
\]

Bringing up a small charge \(-e\,dn\) costs the energy \(-e\phi\,dn\). Going from \(N\) to \(N+1\) electrons therefore costs

\[
\int_N^{N+1}(-e\phi)\,dn=\frac{e^2}{C}\left(N+\tfrac12\right)-e\frac{C_g}{C}V_g .
\]

The quantum energy \(\varepsilon\) of the level is added to this. If \(\varepsilon\) and the capacitances do not change across the peak, the full addition energy \(E\) is linear in \(V_g\):

\[
\frac{dE}{dV_g}=-e\frac{C_g}{C}.
\]

The sign is negative because a positive gate attracts electrons. The lever arm is the magnitude, \(\alpha=eC_g/C\). Expressed in eV/V it is numerically the ratio \(C_g/C\), and a width \(W\) in gate voltage corresponds to a width \(\alpha W\) in energy.

### (b) Line shape of one level

Let \(p\) be the probability that the level is occupied, and let \(f_L,f_R\) be the Fermi functions of the reservoirs at the energy \(E\). An electron can enter only if the level is empty, and can leave only into an empty reservoir state:

\[
\frac{dp}{dt}=(\Gamma_Lf_L+\Gamma_Rf_R)(1-p)-\left[\Gamma_L(1-f_L)+\Gamma_R(1-f_R)\right]p .
\]

The terms containing both \(f\) and \(p\) cancel, which leaves \(dp/dt=\Gamma_Lf_L+\Gamma_Rf_R-(\Gamma_L+\Gamma_R)p\). In the steady state

\[
p=\frac{\Gamma_Lf_L+\Gamma_Rf_R}{\Gamma_L+\Gamma_R}.
\]

The net electron flow from the left reservoir is

\[
J=\Gamma_Lf_L(1-p)-\Gamma_L(1-f_L)p=\Gamma_L(f_L-p)
=\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}(f_L-f_R).
\]

Let the left chemical potential be higher by \(eV\), with \(eV\ll kT\), and measure the level from the mean chemical potential \(\mu\) by \(x=(E-\mu)/kT\). With \(f(x)=1/(e^x+1)\), expansion to first order gives

\[
f_L-f_R\simeq\frac{eV}{kT}\left(-\frac{df}{dx}\right),\qquad
-\frac{df}{dx}=\frac{e^x}{(e^x+1)^2}=\frac{1}{(e^{x/2}+e^{-x/2})^2}=\frac{1}{4\cosh^2(x/2)} .
\]

The magnitude of the current is \(eJ\), so the conductance is

\[
G=\frac{e^2}{4kT}\,\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}\,\frac{1}{\cosh^2(x/2)} .
\]

The barriers and the temperature together set the height of the peak. Its width in energy is set by the temperature alone, as long as the lifetime width and the bias energy are far below \(kT\).

### (c) Width and lever arm

At half maximum \(\cosh^2(x/2)=2\), so \(\cosh(x/2)=\sqrt2\). Since \(\cosh y=c\) has the positive solution \(y=\ln(c+\sqrt{c^2-1})\),

\[
\frac{x}{2}=\pm\ln(1+\sqrt2).
\]

The distance between the two points is \(4\ln(1+\sqrt2)=3.5255\) in units of \(kT\). The energy width is \(3.5255\times0.08617\ \text{meV}=0.3038\) meV, and

\[
\alpha=\frac{4\ln(1+\sqrt2)\,kT}{W}=\frac{0.3038\ \text{meV}}{3.0\ \text{mV}}=0.101\ \text{eV/V}\approx0.10\ \text{eV/V}.
\]

About one tenth of a change in gate voltage reaches the dot. The width is given to two digits; letting it run from 2.95 to 3.05 mV moves \(\alpha\) from 0.103 to 0.100 eV/V, so a third digit has no meaning here.

### (d) Several states for one added electron

Let state \(i\) have energy \(x_i\) in units of \(kT\), and let the chemical potential of reservoir \(a=L,R\) be shifted from \(\mu\) by \(v_akT\), with \(v_L-v_R=eV/kT\). The charging energy forbids a second added electron. The rate into state \(i\) from reservoir \(a\) is \(\Gamma_af(x_i-v_a)\). Because \(1-f(y)=e^yf(y)\), the rate out is \(\Gamma_ae^{x_i-v_a}f(x_i-v_a)\).

In equilibrium the probability \(P_i\) of state \(i\) and the probability \(P_0\) of no added electron obey \(P_i=P_0e^{-x_i}\). Under bias, try \(P_i=P_0e^{-x_i+\eta}\) with one small number \(\eta\) for all states. The net flow from reservoir \(a\) into state \(i\) is then

\[
J_{a,i}=\Gamma_af(x_i-v_a)P_0\left[1-e^{\eta-v_a}\right]\simeq\Gamma_af(x_i)P_0\,(v_a-\eta).
\]

A steady state needs \(J_{L,i}+J_{R,i}=0\), which gives \(\eta=(\Gamma_Lv_L+\Gamma_Rv_R)/(\Gamma_L+\Gamma_R)\). This is the same for every \(i\), so the trial form is a solution. Inserting \(\eta\) into \(J_{L,i}\) and summing over the states,

\[
G=\frac{e^2}{kT}\,\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}\,P_0\sum_if(x_i),\qquad
P_0=\frac{1}{1+\sum_ie^{-x_i}} .
\]

The second expression follows from normalization at zero bias. For \(g\) states at the same energy \(x\),

\[
P_0\sum_i f(x_i)=\frac{g}{(e^x+1)(1+ge^{-x})}=\frac{g}{e^x+1+g+ge^{-x}} .
\]

Set \(x=\tfrac12\ln g+u\). Then \(e^x=\sqrt g\,e^u\) and \(ge^{-x}=\sqrt g\,e^{-u}\), and the denominator becomes \(1+g+2\sqrt g\cosh u\). It is smallest at \(u=0\). At half maximum it has twice that value:

\[
1+g+2\sqrt g\cosh u=2(1+g+2\sqrt g)\quad\Rightarrow\quad \cosh u=2+\frac{1+g}{2\sqrt g}.
\]

For \(g=1\) this is \(\cosh u=3\), which agrees with part (c) because \(\cosh u=2\cosh^2(u/2)-1=2\cdot2-1\). For a spin doublet, \(g=2\), the full width is \(3.568\,kT\) and \(\alpha=0.1025\) eV/V, which is 1.2 % above the value for one state. The peak remains symmetric, but its centre moves to \(x=\tfrac12\ln2\): with two ways in and one way out, the two charge states are equally likely at \(x=\ln2\) (where \(P_0=\tfrac12\)) instead of at \(x=0\), and the peak lies halfway between these two energies.

### (e) Dense levels

Now let the dot have a uniform continuum of levels, kept in internal thermal equilibrium, with \(x\) the energy for adding an electron at the dot's own Fermi level. An electron enters from a filled reservoir state into an empty dot state of the same energy. The rate is proportional to \(kT\,h(x)\), where

\[
h(x)=\int_{-\infty}^{\infty}f(s)\,[1-f(s-x)]\,ds .
\]

Writing out the Fermi functions shows that

\[
f(s)[1-f(s-x)]=\frac{e^{s-x}}{(e^s+1)(e^{s-x}+1)}=\frac{f(s-x)-f(s)}{e^x-1}.
\]

The integral of \(f(s-x)-f(s)\) is the area between two Fermi steps a distance \(x\) apart, which is \(x\). Hence \(h(x)=x/(e^x-1)\). The rate out contains \(h(-x)=x/(1-e^{-x})=e^xh(x)\), the same relation between "in" and "out" as in part (d). The argument of that part therefore holds with \(f\) replaced by \(kT\,h\), and with two charge states, so that \(P_0=1/(1+e^{-x})\):

\[
G\propto\frac{1}{kT}\,kT\,\frac{x}{(e^x-1)(1+e^{-x})}=\frac{x}{e^x-e^{-x}}=\frac{x}{2\sinh x}.
\]

The half-maximum condition is \(\sinh x=2x\), with solutions \(x\approx\pm2.18\). The full width is \(4.355\,kT\), and the same 3.0 mV would imply \(\alpha=0.125\) eV/V, 23.5 % above the single-level value.

Both widths are proportional to \(T\), so the width alone does not separate the regimes. The height does: with the barriers fixed, the single-level peak grows as \(1/T\) on cooling, whereas for dense levels the factors of \(kT\) cancel and the height stays constant.

### (f) The silicon dot

The charging energy is \(58\,kT\), so excluding a second added electron is safe. It corresponds to \(C=e^2/(5\ \text{meV})=32.0\) aF and, with the inferred lever arm, \(C_g=3.24\) aF. In gate voltage it spans 49.4 mV, much more than the peak width.

The weak assumption is the single level. Silicon at this interface has two low-lying valley states, each with two spin states, and a splitting of 0.3 meV is only \(3.48\,kT\). If both valleys are empty before the electron enters, putting two states at \(x\) and two at \(x+3.48\) into the formula of part (d) gives the third row below. All rows hold \(W=3.0\) mV fixed, alter only the stated condition, and give the change relative to part (c).

| Condition | Width / \(kT\) | \(\alpha\) (eV/V) | Change |
|---|---|---|---|
| Four degenerate states | 3.694 | 0.106 | +4.8 % |
| Spin, valley splitting 0.1 meV | 3.766 | 0.108 | +6.8 % |
| Spin, valley splitting 0.3 meV | 3.678 | 0.106 | +4.3 % |
| Spin, valley splitting 0.6 meV | 3.572 | 0.103 | +1.3 % |
| One state, lifetime width 5 µeV | 3.564 | 0.102 | +1.1 % |
| One state, bias energy 50 µeV | 3.555 | 0.102 | +0.8 % |

The lifetime row averages the thermal line shape over a Lorentzian level; the bias row uses the width of the current peak, \(f_L-f_R\), without expanding in \(V\). The differential conductance \(dI/dV\) of one state at the same bias, dropped symmetrically across the two barriers, is wider, \(3.616\,kT\). With several states the effect of the bias also depends on the barriers: for a spin doublet the current peak has width \(3.656\,kT\) at \(\Gamma_L/\Gamma_R=10\) and \(3.540\,kT\) at \(\Gamma_L/\Gamma_R=0.1\), against \(3.568\,kT\) at vanishing bias.

The width does not fall steadily with valley splitting: it is larger at 0.1 meV than at zero. At large splitting the upper valley drops out, and the width returns to that of the spin doublet, \(3.568\,kT\).

The electron temperature matters as directly as the width, since \(\alpha\propto T/W\). If the electrons were at 1.1 K while the thermometer read 1 K, the true lever arm would be 0.111 eV/V.

With the assumed values, the largest correction in the table comes from the spin and valley states together, which raise the inferred value by about 4 % if both valleys have equal tunnel rates. The single-level result is about 0.10 eV/V; since all the corrections in the table point upward, the lever arm of the silicon dot should be quoted as 0.10 to 0.11 eV/V. This range holds if the electrons really are at 1 K, the levels are not dense, both valleys are empty before the electron enters, and their tunnel rates are similar. An upper valley that tunnels faster than the lower one broadens the peak further: at 0.3 meV splitting, a rate ratio of 2 gives 0.109 eV/V, 5 gives 0.119 eV/V and 10 gives 0.133 eV/V, the last two above this range. A dot that already holds one electron gives 0.112 eV/V with equal rates and exchange neglected, at the upper edge of the range. The numerical output below gives the values with more digits.

## Table of computed values

```
Electron temperature: 1.0 K
Measured gate width: 3.0 mV
Thermal energy kT: 0.08617 meV
Width factor 4 ln(1+sqrt 2): 3.5255
Width factor from rate equations: 3.5255
Width factor, coherent narrow level: 3.5262
Peak width in energy: 0.3038 meV
Lever arm: 0.1013 eV/V
Lever arm, main result: 101 meV/V
Gate width of simulated trace: 3.0000 mV
Charging energy (rough): 5.0 meV
Charging energy over kT: 58.0
Boltzmann factor of charging energy: 6.3e-26
Total capacitance: 32.0 aF
Gate capacitance: 3.24 aF
Charging energy in gate voltage: 49.4 mV
Lever arm implied by the same gate width under other conditions:
Spin doublet: width 3.568 kT, alpha 0.1025 eV/V, change +1.2 %
Spin and valley fourfold: width 3.694 kT, alpha 0.1061 eV/V, change +4.8 %
Valley splitting 0.1 meV is 1.16 kT
Spin, valley splitting 0.1 meV: width 3.766 kT, alpha 0.1082 eV/V, change +6.8 %
Valley splitting 0.3 meV is 3.48 kT
Spin, valley splitting 0.3 meV: width 3.678 kT, alpha 0.1056 eV/V, change +4.3 %
Valley splitting 0.6 meV is 6.96 kT
Spin, valley splitting 0.6 meV: width 3.572 kT, alpha 0.1026 eV/V, change +1.3 %
Dense levels: width 4.355 kT, alpha 0.1251 eV/V, change +23.5 %
Lifetime width: 5.0 ueV = 0.058 kT
Lifetime broadening: width 3.564 kT, alpha 0.1024 eV/V, change +1.1 %
Bias energy: 50.0 ueV = 0.580 kT
Finite bias, dc current peak: width 3.555 kT, alpha 0.1021 eV/V, change +0.8 %
Electrons at 1.1 K: alpha 0.1114 eV/V
Gate width 2.95 mV: alpha 0.1030 eV/V
Gate width 3.05 mV: alpha 0.0996 eV/V
```
